## Weyl relations and the Heisenberg group law

**Conventions.** A particle moves on a line, with state space $L^2(\mathbb R)$, and $x$ acts by multiplication, $p=-i\hbar\,d/dx$. The letters $a$ and $b$ denote a real length and a real momentum. In a product of operators the rightmost factor acts first. Define

$$U(a)=e^{-iap/\hbar},\qquad V(b)=e^{ibx/\hbar},\qquad W(a,b)=e^{i(bx-ap)/\hbar}.$$

### Problem 1: Shifts and kicks

Find the action of $U(a)$ and $V(b)$ on a wave function. Derive the relation between $U(a)V(b)$ and $V(b)U(a)$, and recover $[x,p]=i\hbar$ from it.

**Solution.** The translations $\psi(x)\mapsto\psi(x-a)$ form a strongly continuous one-parameter unitary group in $a$. On a Schwartz function its derivative at $a=0$ is $-\psi'=-(i/\hbar)p\psi$. Schwartz space is dense and invariant under translations, so it is a core of the generator, and Stone's theorem gives

$$(U(a)\psi)(x)=\psi(x-a),\qquad (V(b)\psi)(x)=e^{ibx/\hbar}\psi(x).$$

Applying the two operators in both orders yields

$$(U(a)V(b)\psi)(x)=e^{ib(x-a)/\hbar}\psi(x-a),\qquad (V(b)U(a)\psi)(x)=e^{ibx/\hbar}\psi(x-a).$$

The quotient of the prefactors is a constant, hence the **Weyl relation**

$$U(a)V(b)=e^{-iab/\hbar}\,V(b)U(a).$$

Both sides are bounded, so the relation holds on all of $L^2(\mathbb R)$. Now apply $\partial_a\partial_b$ at $a=b=0$ on a Schwartz function. The left side gives $px/\hbar^2$ and the right side gives $xp/\hbar^2-i/\hbar$. Therefore $xp-px=i\hbar$.

### Problem 2: Composition of displacements

Show that

$$(W(a,b)\psi)(x)=e^{ib(x-a/2)/\hbar}\,\psi(x-a),$$

and find the product $W(a,b)W(a',b')$.

**Solution.** Let $D(a,b)$ denote the unitary operator defined by the right side of the claimed formula. Two successive applications give

$$(D(a,b)D(a',b')\psi)(x)=e^{ib(x-a/2)/\hbar}\,e^{ib'(x-a-a'/2)/\hbar}\,\psi(x-a-a').$$

The operator $D(a+a',b+b')$ has the same shift and the exponent $i(b+b')\bigl(x-\tfrac{a+a'}2\bigr)/\hbar$. Subtracting this exponent from the one above leaves $i/\hbar$ times

$$-\frac{ab}{2}-ab'-\frac{a'b'}{2}+\frac{(a+a')(b+b')}{2}=\frac{ba'-ab'}{2}.$$

Thus

$$D(a,b)D(a',b')=e^{i(ba'-ab')/(2\hbar)}\,D(a+a',b+b').$$

It remains to identify $D$ with $W$. For the parallel displacements $(\tau a,\tau b)$ and $(\sigma a,\sigma b)$ the phase vanishes, so $\tau\mapsto D(\tau a,\tau b)$ is a one-parameter unitary group, and it is strongly continuous. On a Schwartz function

$$\frac{d}{d\tau}D(\tau a,\tau b)\psi\Big|_{\tau=0}=\frac{ibx}{\hbar}\psi-a\psi'=\frac i\hbar(bx-ap)\psi.$$

Schwartz space is dense and invariant under $D$, so it is again a core. Stone's theorem gives $D(a,b)=W(a,b)$, and

$$\boxed{W(a,b)W(a',b')=e^{i(ba'-ab')/(2\hbar)}\,W(a+a',b+b')}$$

Two consequences are used below. Setting $(a',b')=(-a,-b)$ gives $W(a,b)^{-1}=W(-a,-b)$. Setting $b=0$ in the first factor and $a'=0$ in the second gives $W(a,b)=e^{iab/(2\hbar)}U(a)V(b)$.

### Problem 3: The group behind the phases

The operators $W(a,b)$ alone are not closed under multiplication. Add a phase and set $T(a,b,s)=e^{is/\hbar}W(a,b)$ with a real action $s$. Find the multiplication law of the triples $(a,b,s)$, and show that it is a group law by means of $3\times3$ matrices.

**Solution.** The composition rule of Problem 2 gives $T(a,b,s)\,T(a',b',s')=T(a'',b'',s'')$ with

$$(a'',b'',s'')=\Bigl(a+a',\;b+b',\;s+s'+\tfrac12(ba'-ab')\Bigr).$$

This is the **Heisenberg group law**. Assign to each triple the matrix

$$M(a,b,s)=\begin{pmatrix}1&b&s+\tfrac12ab\\0&1&a\\0&0&1\end{pmatrix}.$$

The entries are read as numerical values in one fixed coherent system of units. In the product $M(a,b,s)M(a',b',s')$ the entries next to the diagonal add, and the corner entry is

$$s+s'+\tfrac12ab+\tfrac12a'b'+ba'=s''+\tfrac12a''b''.$$

So the product equals $M(a'',b'',s'')$. The map from triples to matrices is one-to-one, and matrix multiplication is associative, so the law on triples is associative too. The unit is $(0,0,0)$ and the inverse of $(a,b,s)$ is $(-a,-b,-s)$.

Exchanging the two factors reverses the sign of $\tfrac12(ba'-ab')$. An element therefore commutes with all others exactly when $ba'=ab'$ for every $a',b'$, that is, when $a=b=0$. The centre consists of the elements $(0,0,s)$, which $T$ represents by pure phases.

### Problem 4: Closed loops

Displacements $(a_1,b_1),\dots,(a_n,b_n)$ act in this order and add up to zero. Show that their product is a phase fixed by the area of the polygon they trace in the $(x,p)$ plane.

**Solution.** Let $(X_k,P_k)$ be the sum of the first $k$ displacements, with $(X_0,P_0)=(0,0)$. The composition rule gives

$$W(a_k,b_k)W(X_{k-1},P_{k-1})=e^{i(b_kX_{k-1}-a_kP_{k-1})/(2\hbar)}\,W(X_k,P_k).$$

Insert $a_k=X_k-X_{k-1}$ and $b_k=P_k-P_{k-1}$. The bracket becomes $X_{k-1}P_k-X_kP_{k-1}$. After $n$ steps $W(X_n,P_n)=W(0,0)=1$, so

$$W(a_n,b_n)\cdots W(a_1,b_1)=e^{i\mathcal A/\hbar},\qquad \mathcal A=\frac12\sum_{k=1}^n\bigl(X_{k-1}P_k-X_kP_{k-1}\bigr).$$

By the shoelace formula $\mathcal A$ is the signed area of the polygon. With $x$ drawn to the right and $p$ upwards, it is positive for a counterclockwise circuit. For a polygon without self-crossings the phase has magnitude area$/\hbar$.

As an example, take a kick $b$, a shift $a$, a kick $-b$ and a shift $-a$, with $a,b>0$. This rectangle is traced clockwise, and the Weyl relation confirms the sign:

$$U(-a)V(-b)U(a)V(b)=e^{-iab/\hbar}.$$

### Problem 5: Kicks separated by free drift

Free drift of a particle of mass $m$ for a time $t$ is $F(t)=e^{-ip^2t/(2m\hbar)}$, which is not a displacement operator. Show that $K(t)=F(t)^{-1}V(b)F(t)$ nevertheless is one, and evaluate $K(t_2)K(t_1)$.

**Solution.** In the momentum representation $V(b)$ maps $\phi(p)$ to $\phi(p-b)$, and $F(t)$ multiplies by a phase. Hence

$$(K(t)\phi)(p)=e^{i[p^2-(p-b)^2]t/(2m\hbar)}\phi(p-b)=e^{ibt(p-b/2)/(m\hbar)}\phi(p-b).$$

From $W(a,b)=e^{iab/(2\hbar)}U(a)V(b)$ one finds $(W(a,b)\phi)(p)=e^{-ia(p-b/2)/\hbar}\phi(p-b)$. Comparison gives

$$K(t)=W\!\left(-\frac{bt}{m},\,b\right).$$

The composition rule then yields

$$K(t_2)K(t_1)=\exp\!\left[\frac{ib^2(t_2-t_1)}{2m\hbar}\right]W\!\left(-\frac{b(t_1+t_2)}{m},\,2b\right).$$

Two kicks followed by drift up to a final time $t_f$ give the full evolution

$$F(t_f-t_2)V(b)F(t_2-t_1)V(b)F(t_1)=F(t_f)K(t_2)K(t_1).$$

Two such sequences with the same sum $t_1+t_2$ and the same $t_f$ therefore differ by a phase alone.

### Problem 6: Recoil phase of a caesium interferometer

A caesium atom of mass $m=$ 132.905 amu carries a two-valued arm label, prepared in $(|1\rangle+|2\rangle)/\sqrt2$. Each kick is the recoil $b=\hbar k$ of one photon, with $k=2\pi/\lambda$ and an assumed wavelength $\lambda=$ 850 nm. The kicks depend on the label:

| arm | first kick | second kick |
|---|---|---|
| 1 | $0$ | $2T+T'$ |
| 2 | $T$ | $T+T'$ |

Here $T=$ 1 ms and $T'=$ 5 ms. In this model the kicks are instantaneous and equal to $V(\hbar k)$, the labels have equal internal energy, and the atom is free between kicks. Find the phase between the arms, the corresponding phase-space loop, and the probability of finding the label in $(|1\rangle+|2\rangle)/\sqrt2$ at the end.

**Solution.** *Phase.* Write $K_1=K(2T+T')K(0)$ and $K_2=K(T+T')K(T)$. The kick times add up to $2T+T'$ in both arms, so both products contain the same displacement operator. The intervals between the kicks are $2T+T'$ and $T'$. Problem 5 gives

$$K_1=e^{i\varphi}K_2,\qquad \varphi=\frac{b^2\,[(2T+T')-T']}{2m\hbar}=\frac{\hbar k^2T}{m}.$$

The time $T'$ cancels.

*Loop.* The product $K_2^{-1}K_1=e^{i\varphi}$ is a closed sequence of four displacements with successive vertices

$$(0,0),\quad(0,b),\quad\left(-\tfrac{b(2T+T')}{m},2b\right),\quad\left(-\tfrac{bT}{m},b\right).$$

The horizontal segment at $p=b$, of length $bT/m$, divides the polygon into two triangles of height $b$. The area is $b^2T/m$. The circuit is counterclockwise, so Problem 4 reproduces $\varphi=b^2T/(m\hbar)$ with its sign.

*Check by kinetic energies.* A component of initial momentum $p$ has momentum $p+b$ during the whole time $2T+T'$ in arm 1. In arm 2 it has $p$, $p+b$ and $p+2b$ during $T$, $T'$ and $T$. The phase of arm 1 minus that of arm 2 is

$$\frac{T}{2m\hbar}\bigl[p^2+(p+2b)^2-2(p+b)^2\bigr]=\frac{b^2T}{m\hbar}.$$

The initial momentum drops out.

*Numbers.* The recoil velocity is $\hbar k/m=$ 3.53 mm/s. Between $T$ and $T+T'$ both arms have the same momentum, and they are separated by $\Delta x=\hbar kT/m=$ 3530 nm. The phase is

$$\varphi=k\,\Delta x=26.1\ \text{rad},$$

and the loop area is $\varphi/(2\pi)=$ 4.16 in units of $h=2\pi\hbar$.

*Output.* Projection onto $(|1\rangle+|2\rangle)/\sqrt2$ leaves the state $\tfrac12F(2T+T')(K_1+K_2)\psi$. Since $K_1=e^{i\varphi}K_2$ and the operators $F$ and $K_2$ are unitary, its squared norm is

$$P=\frac{|1+e^{i\varphi}|^2}{4}=\frac{1+\cos\varphi}{2}=0.780$$

for every normalised initial wave function $\psi$. One full period of $P$ as a function of $T$ is $m\lambda^2/h=$ 0.241 ms. In that time the arms separate by one wavelength, and the loop area grows by $h$.